# Cancelling ferroelectric imprint when trap times are log-uniform: test program

```python
"""
Result under test: traps that start neutral, with relaxation times tau that are the
same in both polarization states and uniform in ln(tau) above tau0,
are stored for t1 in one polarization state and then for t2 in the opposite state.
For t1 far above tau0, their summed imprint vanishes when
t2^2 = tau_on*(t1+t2), tau_on = exp(-gamma)*tau0,
so t2 is close to the geometric mean of tau_on and t1.
Symbols: m = trap state (-1..1), drive = state favoured by the polarization,
tau_max = longest trap time, imprint sum = integral of m over ln(tau).
Times in s, energies in eV, fields in MV/cm, lengths in nm unless named otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exp1

gamma = np.euler_gamma
tau0, tau_max, t1 = 1e-6, 1e10, 1e4
tau_on = np.exp(-gamma) * tau0


def ensemble(shortest, longest, count=4000):
    """Midpoint grid, uniform in ln(tau)."""
    step = np.log(longest / shortest) / count
    return shortest * np.exp((np.arange(count) + 0.5) * step), step


def relax(m, drive, time, tau):
    """Relaxation of every trap towards the driven state."""
    return drive + (m - drive) * np.exp(-time / tau)


def imprint_sum(t_first, t_second, tau, step, drive=-1.0):
    m = relax(np.zeros_like(tau), 1.0, t_first, tau)
    return step * relax(m, drive, t_second, tau).sum()


def searched_null(t_first, tau, step, drive=-1.0):
    """Cancellation time found from the ensemble alone."""
    f = lambda x: imprint_sum(t_first, np.exp(x), tau, step, drive)
    return np.exp(brentq(f, np.log(tau[0] * 1e-3), np.log(t_first * 10),
                         xtol=1e-13))


def formula_null(t_first, shortest):
    """Positive root of t2^2 = tau_on*(t1+t2)."""
    onset = np.exp(-gamma) * shortest
    return 0.5 * (onset + np.sqrt(onset**2 + 4 * onset * t_first))


def ein(x):
    return exp1(x) + np.log(x) + gamma


# Two-state populations, propagated as a master equation, against the trap law
to_up = np.array([[0.0, 1.0], [0.0, -1.0]])
to_down = np.array([[-1.0, 0.0], [1.0, 0.0]])
for tau_one in (0.4, 2.0, 9.0):
    p = expm(to_down * 0.7 / tau_one) @ expm(to_up * 3.0 / tau_one) @ [0.5, 0.5]
    closed = -1 + 2 * np.exp(-0.7 / tau_one) - np.exp(-3.7 / tau_one)
    assert abs(p[0] - p[1] - closed) < 1e-12

tau, step = ensemble(tau0, tau_max)

# Logarithmic growth, including both edges of the spectrum
for t in (1e-6, 1e-3, 1e4, 1e10):
    direct = step * relax(np.zeros_like(tau), 1.0, t, tau).sum()
    assert abs(direct - ein(t / tau0) + ein(t / tau_max)) < 1e-4
stored = imprint_sum(t1, 0.0, tau, step)
assert abs(stored - np.log(t1 / tau_on)) < 1e-4

# Null time: several storage times and lower edges
for shortest in (1e-7, 1e-6, 1e-4):
    grid, width = ensemble(shortest, tau_max)
    for t_first in (1e1, 1e3, 1e5):
        found = searched_null(t_first, grid, width)
        assert abs(found / formula_null(t_first, shortest) - 1) < 1e-4
t2 = searched_null(t1, tau, step)
assert abs(t2 / np.sqrt(tau_on * t1) - 1) < 1e-4

# Uniqueness: the imprint falls steadily with opposite storage time
scan = [imprint_sum(t1, t, tau, step) for t in np.geomspace(1e-7, 1e11, 150)]
assert np.all(np.diff(scan) < 0) and scan[0] > 0 > scan[-1]

# Outside its range (storage of only 3 tau0) the formula must fail visibly
short_found = searched_null(3 * tau0, tau, step)
short_error = formula_null(3 * tau0, tau0) / short_found - 1
assert abs(short_error) > 0.03

# Sharp switching rule: its null is the plain geometric mean
plain = np.sqrt(tau0 * t1)
sharp = np.where(tau < plain, -1.0, np.where(tau < t1, 1.0, 0.0))
assert abs(step * sharp.sum()) < 3 * step
overshoot = imprint_sum(t1, plain, tau, step)
assert abs(overshoot + gamma) < 1e-4

# Cancellation leaves two opposed groups of traps
m_null = relax(relax(np.zeros_like(tau), 1.0, t1, tau), -1.0, t2, tau)
positive = step * m_null[m_null > 0].sum()
negative = step * m_null[m_null < 0].sum()
assert positive > 5 and abs(positive + negative) < 1e-8

# Return of imprint when the average drive is zero, for trap times that do not
# depend on the applied field (a strong cycling field would shorten them)
returned = lambda x: step * relax(m_null, 0.0, np.exp(x), tau).sum()
peak = minimize_scalar(lambda x: -returned(x), method="bounded",
                       bounds=(np.log(1e-5), np.log(1e3)),
                       options={"xatol": 1e-8})
t_peak, rebound = np.exp(peak.x), -peak.fun
assert abs(t_peak / t2 - 1) < 1e-3
assert abs(rebound - np.log((t1 + t2) / (4 * t2))) < 1e-4
for t3 in (1e-3, 1.0, 1e3):
    law = np.log(t3 * (t1 + t2 + t3) / (t2 + t3)**2)
    assert abs(returned(np.log(t3)) - law) < 1e-4

# Explicit symmetric cycling with the same fixed trap times: the number of cycles
# is doubled 18 times, giving 2**18 cycles
half_period = 1e-7
gain = np.exp(-2 * half_period / tau)
offset = relax(relax(np.zeros_like(tau), 1.0, half_period, tau),
               -1.0, half_period, tau)
for _ in range(18):
    gain, offset = gain**2, (1 + gain) * offset
t_cycled = 2 * half_period * 2**18
cycled = step * (gain * m_null + offset).sum()
# Traps near tau0 follow the last half cycle slightly: about half_period/(2 tau0)
assert abs(cycled - returned(np.log(t_cycled))) < 0.06

# Finite upper edge of the spectrum
for longest in (1e3, 1e5):
    grid, width = ensemble(tau0, longest)
    null_edge = searched_null(t1, grid, width)
    law = formula_null(t1, tau0) * np.exp(-ein(t1 / longest) / 2)
    assert abs(null_edge / law - 1) < 1e-3

# Part of the area fails to reverse: average over the two kinds of area
unswitched = 0.05


def mixed_area(x):
    kept = imprint_sum(t1, np.exp(x), tau, step, 1.0)
    reversed_part = imprint_sum(t1, np.exp(x), tau, step, -1.0)
    return unswitched * kept + (1 - unswitched) * reversed_part


null_partial = np.exp(brentq(mixed_area, np.log(1e-6), np.log(1e5), xtol=1e-13))
law = tau_on * (t1 / tau_on)**(1 / (2 - 2 * unswitched))
assert abs(null_partial / law - 1) < 1e-3

# Film: rough typical values for hafnia-zirconia between TiN electrodes
temperature, hot = 300.0, 358.0
thickness, depth, eps_r = 10.0, 1.0, 30.0
slope, coercive, write_field, breakdown = 0.010, 1.0, 3.0, 4.0
attempt, tunnel_barrier, tunnel_mass = 1e13, 2.0, 0.2
k_ev = const.k / const.e
kT, kT_hot = k_ev * temperature, k_ev * hot
per_efold = slope / np.log(10)
field_stored = per_efold * stored

# Barrier picture: mean of times becomes mean of barriers
barrier = lambda time: kT * np.log(attempt * time)
assert abs(barrier(t2) - 0.5 * (barrier(tau_on) + barrier(t1))) < 1e-5

# Electron tunnelling to the trap depth lowers the attempt rate
kappa = np.sqrt(2 * tunnel_mass * const.m_e * tunnel_barrier * const.e) / const.hbar
tunnel_factor = np.exp(2 * kappa * depth * 1e-9)
barrier_shift = kT * np.log(tunnel_factor)

# Hot use: a uniform set of barriers is fixed, all times change
hot_nulls = []
for rate in (attempt, attempt / tunnel_factor):
    low, high = kT * np.log(rate * tau0), kT * np.log(rate * tau_max)
    count = 4000
    barriers = low + (np.arange(count) + 0.5) * (high - low) / count
    tau_hot = np.exp(barriers / kT_hot) / rate
    found = searched_null(t1, tau_hot, (high - low) / count / kT_hot)
    edge_low = np.exp(low / kT_hot) / rate
    edge_high = np.exp(high / kT_hot) / rate
    law = formula_null(t1, edge_low) * np.exp(-ein(t1 / edge_high) / 2)
    assert abs(found / law - 1) < 1e-3
    hot_nulls.append((edge_low, found))

# Opposite charge sheets at the trap depth; shorted electrodes; Poisson solution
permittivity = eps_r * const.epsilon_0
sheet = permittivity * field_stored * 1e8 * thickness / (2 * depth)
cells = 100
dz = thickness * 1e-9 / cells
laplace = (np.diag(-2 * np.ones(cells - 1)) + np.diag(np.ones(cells - 2), 1)
           + np.diag(np.ones(cells - 2), -1)) / dz**2
charge = np.zeros(cells - 1)
node = int(round(depth / thickness * cells))
charge[node - 1], charge[cells - node - 1] = sheet / dz, -sheet / dz
potential = np.linalg.solve(laplace, -charge / permittivity)
middle_field = (potential[39] - potential[59]) / (20 * dz) / 1e8
level_shift = potential[node - 1]
assert abs(middle_field / field_stored - 1) < 1e-8
assert abs(level_shift / (field_stored * 0.1 * (thickness / 2 - depth)) - 1) < 1e-8
near_field = level_shift / (depth * 1e-9) / 1e8


def feedback_null(strength):
    """Trapped charge slows further capture and speeds release."""
    times = np.concatenate(([0.0], np.geomspace(1e-9, t1, 781)))
    m = np.zeros_like(tau)
    for drive in (1.0, -1.0):
        total = step * m.sum()
        for start, end in zip(times[:-1], times[1:]):
            speed = np.exp(-drive * strength * total / stored)
            m = relax(m, drive, (end - start) * speed, tau)
            new_total = step * m.sum()
            if drive < 0 and new_total <= 0:
                part = total / (total - new_total)
                return start * (end / start)**part
            total = new_total
    raise RuntimeError("no cancellation found")


assert abs(feedback_null(0.0) / t2 - 1) < 1e-3
strength = level_shift / (2 * kT)
null_feedback = feedback_null(strength)
assert null_feedback < t2

print(f"shortest trap time tau0: {tau0:.3e} s")
print(f"longest trap time tau_max: {tau_max:.1e} s")
print(f"storage time t1: {t1:.0f} s")
print(f"exp(-gamma): {np.exp(-gamma):.5f}")
print(f"effective onset time tau_on: {tau_on:.4e} s")
print(f"imprint sum after storage: {stored:.4f} e-folds")
print(f"null time found from ensemble: {t2:.6f} s = {t2*1e3:.3f} ms")
print(f"null time from quadratic: {formula_null(t1, tau0):.6f} s")
print(f"plain geometric mean of tau0 and t1: {plain:.4f} s")
print(f"imprint sum at the plain mean: {overshoot:.4f} e-folds")
print(f"formula error for t1 = 3 tau0: {100*short_error:.1f} %")
print(f"film thickness: {thickness:.1f} nm; temperature: {temperature:.0f} K")
print(f"imprint slope: {slope:.3f} MV/cm per decade")
print(f"imprint field after storage: {field_stored:.4f} MV/cm")
print(f"imprint field at the plain mean: {per_efold*overshoot:.5f} MV/cm")
print(f"positive trap part at null: {per_efold*positive:.4f} MV/cm")
print(f"negative trap part at null: {per_efold*negative:.4f} MV/cm")
print(f"cycling time at peak return: {t_peak:.5f} s")
print(f"peak returned imprint sum: {rebound:.4f} e-folds")
print(f"peak returned imprint field: {per_efold*rebound:.4f} MV/cm")
print(f"returned share of stored imprint: {100*rebound/stored:.1f} %")
print(f"cycling half-period tested: {half_period:.1e} s")
print(f"tested cycling time: {t_cycled:.4f} s")
print(f"return with explicit cycles, fixed trap times: {cycled:.4f} e-folds")
print(f"return with zero mean drive: {returned(np.log(t_cycled)):.4f} e-folds")
print(f"attempt rate: {attempt:.1e} 1/s; kT: {kT:.5f} eV")
print(f"barrier for tau_on: {barrier(tau_on):.4f} eV")
print(f"barrier for t2: {barrier(t2):.4f} eV")
print(f"barrier for t1: {barrier(t1):.4f} eV")
print(f"null time, tau_max = {longest:.0e} s: {null_edge:.5f} s")
print(f"unreversed area: {100*unswitched:.0f} %; null time: {null_partial:.4f} s")
print(f"hot temperature: {hot:.0f} K")
print(f"hot tau0, no tunnelling factor: {hot_nulls[0][0]:.3e} s")
print(f"hot null time, no tunnelling factor: {hot_nulls[0][1]:.4f} s")
print(f"hot tau0, with tunnelling factor: {hot_nulls[1][0]:.3e} s")
print(f"hot null time, with tunnelling factor: {hot_nulls[1][1]:.4f} s")
print(f"tunnel barrier: {tunnel_barrier:.1f} eV; mass: {tunnel_mass:.1f} m_e")
print(f"trap depth: {depth:.1f} nm; tunnelling factor: {tunnel_factor:.1f}")
print(f"lowering of assigned barriers: {barrier_shift:.4f} eV")
print(f"relative permittivity: {eps_r:.0f}")
print(f"trapped sheet charge: {sheet*100:.3f} uC/cm2")
print(f"trap level shift: {level_shift:.4f} eV")
print(f"rate factor at full imprint: {np.exp(strength):.3f}")
print(f"null time with charge feedback: {null_feedback:.4f} s")
print(f"rough coercive field: {coercive:.1f} MV/cm")
print(f"stored imprint / coercive field: {field_stored/coercive:.3f}")
print(f"trap-layer field from trapped charge: {near_field:.3f} MV/cm")
print(f"write field: {write_field:.1f} MV/cm")
print(f"largest local write field: {write_field+near_field:.3f} MV/cm")
print(f"rough breakdown field: {breakdown:.1f} MV/cm")
print("all assertions hold")
```

Printed output:

```
shortest trap time tau0: 1.000e-06 s
longest trap time tau_max: 1.0e+10 s
storage time t1: 10000 s
exp(-gamma): 0.56146
effective onset time tau_on: 5.6146e-07 s
imprint sum after storage: 23.6031 e-folds
null time found from ensemble: 0.074931 s = 74.931 ms
null time from quadratic: 0.074931 s
plain geometric mean of tau0 and t1: 0.1000 s
imprint sum at the plain mean: -0.5772 e-folds
formula error for t1 = 3 tau0: 14.8 %
film thickness: 10.0 nm; temperature: 300 K
imprint slope: 0.010 MV/cm per decade
imprint field after storage: 0.1025 MV/cm
imprint field at the plain mean: -0.00251 MV/cm
positive trap part at null: 0.0470 MV/cm
negative trap part at null: -0.0470 MV/cm
cycling time at peak return: 0.07493 s
peak returned imprint sum: 10.4152 e-folds
peak returned imprint field: 0.0452 MV/cm
returned share of stored imprint: 44.1 %
cycling half-period tested: 1.0e-07 s
tested cycling time: 0.0524 s
return with explicit cycles, fixed trap times: 10.3335 e-folds
return with zero mean drive: 10.3835 e-folds
attempt rate: 1.0e+13 1/s; kT: 0.02585 eV
barrier for tau_on: 0.4018 eV
barrier for t2: 0.7069 eV
barrier for t1: 1.0119 eV
null time, tau_max = 1e+05 s: 0.07136 s
unreversed area: 5 %; null time: 0.1394 s
hot temperature: 358 K
hot tau0, no tunnelling factor: 7.344e-08 s
hot null time, no tunnelling factor: 0.0203 s
hot tau0, with tunnelling factor: 2.098e-07 s
hot null time, with tunnelling factor: 0.0343 s
tunnel barrier: 2.0 eV; mass: 0.2 m_e
trap depth: 1.0 nm; tunnelling factor: 652.2
lowering of assigned barriers: 0.1675 eV
relative permittivity: 30
trapped sheet charge: 1.361 uC/cm2
trap level shift: 0.0410 eV
rate factor at full imprint: 2.210
null time with charge feedback: 0.0486 s
rough coercive field: 1.0 MV/cm
stored imprint / coercive field: 0.103
trap-layer field from trapped charge: 0.410 MV/cm
write field: 3.0 MV/cm
largest local write field: 3.410 MV/cm
rough breakdown field: 4.0 MV/cm
all assertions hold
```
